# Photoemission from N-layer subbands and the emergence of bulk dispersion: a program that tests the result

```python
"""Photoemission from the subbands of an N-layer film, normal emission.

Result under test: with layer amplitudes c_j of subband n and
w = exp(i*q - a), the intensity I_n = |sum_j c_j w**(j-1)|**2 equals
  exp(-(N-1)a) sin(th)^2 [cosh((N+1)a) - (-1)^n cos((N+1)q)]
  / ((N+1) [cosh a - cos(q-th)] [cosh a - cos(q+th)]),  th = n*pi/(N+1),
and its peaks narrow towards the bulk band E0 - 2 t cos q until the
electron mean free path limits them.
Symbols: q = kz*d, kz inner final-state wavevector, d layer spacing,
a = d/(2*mfp), mfp mean free path, t interlayer hopping, E0 layer level.
Layer j = 1 is the top layer. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for the zone-centre valence band of MoS2
d = 0.615          # layer spacing
t = 0.33           # interlayer hopping
E0 = -6.2          # layer level relative to vacuum
mfp = 0.60         # electron mean free path near 40 eV
V0 = 12.0          # inner potential relative to vacuum
a_ex = d / (2 * mfp)
h2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def film_states(N):
    return eigh_tridiagonal(np.full(N, E0), np.full(N - 1, -t))


def summed(c, q, a):
    """Intensity from the explicit coherent sum over layers."""
    j = np.arange(c.shape[0])
    return np.abs(np.exp(1j * np.outer(np.atleast_1d(q), j) - a * j) @ c)**2


def closed(N, n, q, a):
    th = n * np.pi / (N + 1)
    top = np.cosh((N + 1) * a) - (-1.0)**n * np.cos((N + 1) * q)
    low = (np.cosh(a) - np.cos(q - th)) * (np.cosh(a) - np.cos(q + th))
    return np.exp(-(N - 1) * a) * np.sin(th)**2 * top / ((N + 1) * low)


def midband_fwhm(N, a):
    """Width in q of the central subband of an odd-N film."""
    c = film_states(N)[1][:, (N - 1) // 2]
    half = summed(c, np.pi / 2, a)[0] / 2
    x = np.linspace(0, np.pi / 2, 4001)
    below = summed(c, np.pi / 2 + x, a) < half
    assert below.any()
    i = int(np.argmax(below))
    return 2 * brentq(lambda s: summed(c, np.pi / 2 + s, a)[0] - half,
                      x[i - 1], x[i])


def energy_moments(N, q, a):
    E, c = film_states(N)
    p = summed(c, q, a)[0]
    mean = p @ E / p.sum()
    return p.sum(), mean, p @ (E - mean)**2 / p.sum()


# Levels and closed form against diagonalization and explicit sums
q_test = np.array([0.237, 1.111, 2.713, 4.019])
for N in (2, 3, 5, 12):
    E, c = film_states(N)
    n_all = np.arange(1, N + 1)
    assert np.allclose(E, E0 - 2 * t * np.cos(n_all * np.pi / (N + 1)))
    for a in (0.0, 0.2, a_ex):
        direct = summed(c, q_test, a)
        for n in n_all:
            assert np.allclose(direct[:, n - 1], closed(N, n, q_test, a),
                               rtol=1e-9, atol=1e-11)
    for n in n_all:
        at_theta = summed(c[:, n - 1], n * np.pi / (N + 1), 0.0)[0]
        assert abs(at_theta - (N + 1) / 2) < 1e-9
    zone = 2 * np.pi * np.arange(64) / 64
    assert np.allclose(summed(c, zone, 0.0).mean(axis=0), 1.0)

# Real-space matrix element of the momentum operator by quadrature
N, kz, s = 4, 15.3, 0.08
c = film_states(N)[1][:, 1]
z = np.linspace(-4.0, 2.0, 60001)
slope = sum(c[j] * (-(z + j * d) / s**2) * np.exp(-(z + j * d)**2 / (2 * s**2))
            for j in range(N))
K = kz + 0.5j / mfp
overlap = np.sum(np.exp(-1j * K * z) * (-1j) * slope) * (z[1] - z[0])
form = K * s * np.sqrt(2 * np.pi) * np.exp(-K**2 * s**2 / 2)
expected = abs(form)**2 * closed(N, 2, kz * d, a_ex)
assert abs(abs(overlap)**2 / expected - 1) < 1e-8

# Total weight, centroid and variance at fixed wavevector
for N in (2, 5, 17):
    for q in q_test:
        for a in (0.15, a_ex):
            total, mean, _ = energy_moments(N, q, a)
            assert np.isclose(total, (1 - np.exp(-2*a*N)) / (1 - np.exp(-2*a)))
            ratio = (1 - np.exp(-2*a*(N - 1))) / (1 - np.exp(-2*a*N))
            assert np.isclose(mean, E0 - 2*t*np.cos(q)*np.exp(-a)*ratio)
        _, mean, var = energy_moments(N, q, 0.0)
        assert np.isclose(mean, E0 - 2 * t * np.cos(q) * (N - 1) / N)
        assert np.isclose(var, 2*t**2/N - 4*t**2*np.cos(q)**2/N**2)
for q in q_test:
    _, mean, var = energy_moments(200, q, a_ex)
    assert np.isclose(mean, E0 - 2 * t * np.exp(-a_ex) * np.cos(q))
    assert np.isclose(var, t**2 * (1 - np.exp(-d / mfp)))

# Width laws: layer-number limit and mean-free-path limit
sinc_width = 4 * brentq(lambda x: (np.sin(x) / x)**2 - 0.5, 1.0, 2.0)
assert abs(midband_fwhm(399, 0.0) * 400 / sinc_width - 1) < 1e-3
limit_width = 2 * np.arcsin(np.sinh(a_ex))
assert abs(midband_fwhm(399, a_ex) / limit_width - 1) < 1e-6
c = film_states(399)[1][:, 199]
assert summed(c, np.linspace(0, np.pi, 1001), 0.95).min() > \
    0.5 * summed(c, np.pi / 2, 0.95)[0]

# Peak positions: interior shift, edge subbands, thick damped film
N, n = 399, 100
th = n * np.pi / (N + 1)
c = film_states(N)[1][:, n - 1]
best = minimize_scalar(lambda x: -summed(c, th + x, 0.0)[0],
                       bounds=(-1 / N, 1 / N), method="bounded",
                       options={"xatol": 1e-11})
assert abs(best.x / (-6 / np.tan(th) / (N + 1)**2) - 1) < 1e-2
q_grid = np.linspace(0, np.pi, 20001)
edge = summed(film_states(20)[1], q_grid, 0.0)
assert np.argmax(edge[:, 0]) == 0 and np.argmax(edge[:, -1]) == 20000
N, a = 200, 0.3
vectors = film_states(N)[1]
for n in (60, 85, 130):
    th = n * np.pi / (N + 1)
    I = summed(vectors[:, n - 1], q_grid, a)
    assert abs(q_grid[np.argmax(I)] - np.arccos(np.cosh(a)*np.cos(th))) < 3e-4
    assert abs(I.max()*2*(N + 1)*np.sinh(a)**2*np.exp(-2*a) - 1) < 1e-5
I = summed(vectors[:, 9], q_grid, a)
assert np.cosh(a) * np.cos(10 * np.pi / (N + 1)) > 1 and np.argmax(I) == 0


# Thick-film spectrum against a Gaussian-smoothed sum over subbands
def thick_spectrum(E, q, a):
    C = (E0 - E) / (2 * t)
    low = (C - np.cosh(a)*np.cos(q))**2 + (np.sinh(a)*np.sin(q))**2
    return np.exp(2*a) * np.sqrt(max(0.0, 1 - C*C)) / (4*np.pi*t*low)


E, c = film_states(300)
for q in q_test:
    for centre in (E0 - 0.3, E0 + 0.2):
        discrete = summed(c, q, a_ex)[0] @ np.exp(-((E - centre) / 0.15)**2)
        smooth = quad(lambda e: thick_spectrum(e, q, a_ex)
                      * np.exp(-((e - centre) / 0.15)**2),
                      E0 - 2*t, E0 + 2*t, limit=200)[0]
        assert abs(discrete / smooth - 1) < 1e-5

# Worked example
print(f"layer spacing d = {d:.3f} nm; hopping t = {t:.2f} eV")
print(f"layer level E0 = {E0:.2f} eV from vacuum; inner potential {V0:.1f} eV")
print(f"mean free path = {mfp:.2f} nm; a = d/(2 mfp) = {a_ex:.4f}")
print(f"pi/d = {np.pi/d:.3f} 1/nm; bulk band width 4t = {4*t:.3f} eV")
N = 5
E5, c5 = film_states(N)
I5 = summed(c5, q_grid, a_ex)
I5_free = summed(c5, q_grid, 0.0)
print("N=5, kz between 6 pi/d and 7 pi/d; kz in 1/nm, energies in eV")
print("n  E_n     kz(theta)  kz peak  kz peak   height  height   photon")
print("                      undamped damped    undamp. damped   energy")
for n in range(1, N + 1):
    k_theta = (6 * np.pi + n * np.pi / (N + 1)) / d
    k_free = (6 * np.pi + q_grid[np.argmax(I5_free[:, n - 1])]) / d
    k_damp = (6 * np.pi + q_grid[np.argmax(I5[:, n - 1])]) / d
    photon = h2m * k_damp**2 - V0 - E5[n - 1]
    print(f"{n}  {E5[n-1]:.3f}  {k_theta:.3f}     {k_free:.3f}   {k_damp:.3f}"
          f"    {I5_free[:, n-1].max():.3f}   {I5[:, n-1].max():.3f}"
          f"    {photon:.2f}")
print("central subband FWHM (1/nm) and rms energy width at q=pi/2 (eV)")
print("N   FWHM undamped  FWHM damped  rms undamped  rms damped")
for M in (3, 5, 9, 19, 39):
    rms = [np.sqrt(energy_moments(M, np.pi/2, a)[2]) for a in (0.0, a_ex)]
    print(f"{M:<3d} {midband_fwhm(M, 0.0)/d:.3f}          "
          f"{midband_fwhm(M, a_ex)/d:.3f}        {rms[0]:.3f}         {rms[1]:.3f}")
print(f"undamped width constant (N+1) d FWHM = {sinc_width:.4f}")
print(f"thick-film mid-band FWHM = {limit_width/d:.3f} 1/nm; 1/mfp = {1/mfp:.3f} 1/nm")
print(f"thick-film rms energy width = {t*np.sqrt(1-np.exp(-d/mfp)):.3f} eV")
print(f"centroid band width 4t exp(-a) = {4*t*np.exp(-a_ex):.3f} eV")
print(f"peak-law factor 1/cosh(a) = {1/np.cosh(a_ex):.4f}")
print(f"thick-film mid-band half-maximum lost below mfp = {d/(2*np.arcsinh(1)):.3f} nm")

# Sizes of neglected effects for the five-layer film
print("Neglected effects, N=5:")
gap = 2.5   # rough distance to the mirror-odd layer orbital
up, down = np.eye(N, k=1), np.eye(N, k=-1)
even = E0 * np.eye(N) - t * (up + down)
odd = (E0 - gap) * np.eye(N) + t * (up + down)
cross = t * (up - down)
E_two, v_two = np.linalg.eigh(np.block([[even, cross], [cross.T, odd]]))
print(f"odd orbital {gap:.1f} eV below: max level shift = "
      f"{np.max(np.abs(E_two[N:] - E5)):.3f} eV")
print(f"odd orbital: max admixed weight = "
      f"{np.max(np.sum(v_two[N:, N:]**2, axis=0)):.3f}")
u_surf = 0.05
onsite = np.full(N, E0)
onsite[[0, -1]] += u_surf
E_surf = eigh_tridiagonal(onsite, np.full(N - 1, -t))[0]
print(f"outer layers raised {u_surf:.2f} eV: max level shift = "
      f"{np.max(np.abs(E_surf - E5)):.3f} eV")
k_grid = (6 * np.pi + q_grid) / d
k_mid = 6.5 * np.pi / d
h_face = 0.156   # rough distance from metal plane to chalcogen plane
for sign in (1, -1):
    factor = (1 + sign * 0.5 * np.sin(k_grid * h_face))**2
    moved = k_grid[np.argmax(I5[:, 2] * factor)] - k_mid
    print(f"form factor 1{sign*0.5:+.1f} sin({h_face:.3f} nm kz): "
          f"n=3 peak shift = {moved:+.3f} 1/nm")
print(f"kz spread of subbands at photon energy of central peak = "
      f"{(E5[-1]-E5[0])/(2*h2m*k_mid):.3f} 1/nm")
k_out = np.sqrt(k_mid**2 - V0 / h2m)
r = (k_mid - k_out) / (k_mid + k_out)
j = np.arange(1, N + 1)
wave = np.exp(np.outer(1j * q_grid - a_ex, j - 1))
back = r * np.exp(np.outer(1j * q_grid - a_ex, 2 * N - j))
change = np.abs((wave + back) @ c5[:, 2])**2 - I5[:, 2]
print(f"bottom reflection amplitude = {r:.3f}; n=3 intensity change = "
      f"{100*np.max(np.abs(change))/I5[:, 2].max():.2f} % of peak")
u2 = 6e-5
print(f"thermal displacement^2 at 300 K = {u2:.1e} nm^2: coherent loss = "
      f"{100*(1-np.exp(-k_mid**2*u2)):.1f} %")
blur = 0.10
print(f"energy broadening {blur:.2f} eV equals mid-band spacing at N+1 = "
      f"{2*np.pi*t/blur:.1f}")
print("PASS")
```

Running it gives:

```
layer spacing d = 0.615 nm; hopping t = 0.33 eV
layer level E0 = -6.20 eV from vacuum; inner potential 12.0 eV
mean free path = 0.60 nm; a = d/(2 mfp) = 0.5125
pi/d = 5.108 1/nm; bulk band width 4t = 1.320 eV
N=5, kz between 6 pi/d and 7 pi/d; kz in 1/nm, energies in eV
n  E_n     kz(theta)  kz peak  kz peak   height  height   photon
                      undamped damped    undamp. damped   energy
1  -6.772  31.501     30.650   30.650    4.643   0.883    30.56
2  -6.530  32.352     32.171   32.081    3.098   0.755    33.74
3  -6.200  33.204     33.204   33.204    3.000   0.738    36.20
4  -5.870  34.055     34.236   34.327    3.098   0.755    38.76
5  -5.628  34.907     35.758   35.758    4.643   0.883    42.34
central subband FWHM (1/nm) and rms energy width at q=pi/2 (eV)
N   FWHM undamped  FWHM damped  rms undamped  rms damped
3   2.554          3.027        0.269         0.287
5   1.586          2.169        0.209         0.267
9   0.921          1.841        0.156         0.264
19  0.455          1.837        0.107         0.264
39  0.227          1.837        0.075         0.264
undamped width constant (N+1) d FWHM = 5.5662
thick-film mid-band FWHM = 1.837 1/nm; 1/mfp = 1.667 1/nm
thick-film rms energy width = 0.264 eV
centroid band width 4t exp(-a) = 0.791 eV
peak-law factor 1/cosh(a) = 0.8817
thick-film mid-band half-maximum lost below mfp = 0.349 nm
Neglected effects, N=5:
odd orbital 2.5 eV below: max level shift = 0.114 eV
odd orbital: max admixed weight = 0.047
outer layers raised 0.05 eV: max level shift = 0.033 eV
form factor 1+0.5 sin(0.156 nm kz): n=3 peak shift = +0.103 1/nm
form factor 1-0.5 sin(0.156 nm kz): n=3 peak shift = -0.038 1/nm
kz spread of subbands at photon energy of central peak = 0.452 1/nm
bottom reflection amplitude = 0.084; n=3 intensity change = 1.12 % of peak
thermal displacement^2 at 300 K = 6.0e-05 nm^2: coherent loss = 6.4 %
energy broadening 0.10 eV equals mid-band spacing at N+1 = 20.7
PASS
```
